# Depth of ions implanted by a cosine-law flux: verification in Python

```python
# Result under test: for cosine-law arrivals on a flat amorphous target,
#   mean depth = 2 Rp / 3
#   depth variance = Rp^2 / 18 + (sL^2 + sT^2) / 2
# when stopping points are counted as in an unbounded medium.
# Rp: normal-incidence mean depth; sL: longitudinal standard deviation;
# sT: lateral standard deviation along ONE axis; mu: cosine of incidence angle.
# Lengths are in nm and energies in eV.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.stats import norm

rng = np.random.default_rng(20417)
N = 150000


def depth_formula(Rp, sL, sT):
    return 2 * Rp / 3, Rp**2 / 18 + (sL**2 + sT**2) / 2


def depth_quadrature(Rp, sL, sT, cosine_law=True):
    """Moments of the rotated stopping point, by a sum over X, Y and mu."""
    t, wt = np.polynomial.legendre.leggauss(40)
    mu = (t + 1) / 2
    w_mu = wt / 2 * (2 * mu if cosine_law else 1.0)
    h, wh = np.polynomial.hermite_e.hermegauss(12)
    wh = wh / wh.sum()
    X = (Rp + sL * h)[None, :, None]
    Y = (sT * h)[None, None, :]
    m = mu[:, None, None]
    z = m * X + np.sqrt(1 - m**2) * Y
    w = w_mu[:, None, None] * wh[None, :, None] * wh[None, None, :]
    return np.sum(w * z), np.sum(w * z**2)


def slow_down(direction, steps=60):
    """Random walk with more scattering near the end of the path.
    Returns stopping points and a flag for any crossing of z = 0.
    Walks continue after crossing, as in an unbounded medium."""
    scatter, mean_path, path_spread = 0.08, 648.0, 0.17
    u = direction.copy()
    path = mean_path * (1 + path_spread * rng.standard_normal(N))
    path = np.maximum(path, 0.05 * mean_path)
    pos = np.zeros((3, N))
    crossed = np.zeros(N, dtype=bool)
    for j in range(steps):
        pos += u * (path / steps)
        crossed |= pos[2] < 0
        if j < steps - 1:
            kick = rng.standard_normal((3, N))
            kick *= np.sqrt(scatter / (steps - j - 1))
            kick -= u * np.sum(kick * u, axis=0)
            u += kick
            u /= np.sqrt(np.sum(u * u, axis=0))
    return pos, crossed


def directions(mu):
    phi = 2 * np.pi * rng.random(N)
    s = np.sqrt(1 - mu**2)
    return np.array([s * np.cos(phi), s * np.sin(phi), mu])


# Arrivals: isotropic gas, equal speeds, uniform heights above the plane.
# A particle arrives in unit time if its downward travel exceeds its height.
gas_mu = rng.uniform(-1, 1, 5 * N)
height = rng.random(5 * N)
arrivals = gas_mu[gas_mu > height]
assert len(arrivals) >= N
mu_in = arrivals[:N]
assert abs(mu_in.mean() - 2 / 3) < 6 * mu_in.std() / np.sqrt(N)
assert abs((mu_in**2).mean() - 1 / 2) < 6 * (mu_in**2).std() / np.sqrt(N)
assert abs(mu_in.var() - 1 / 18) < 0.02 / 18

# Normal incidence supplies the three moments.
end_n, _ = slow_down(directions(np.ones(N)))
Rp_w = end_n[2].mean()
sL_w = end_n[2].std()
sT_w = np.sqrt((end_n[0].var() + end_n[1].var()) / 2)
assert abs(end_n[0].mean()) < 6 * sT_w / np.sqrt(N)
assert abs(np.corrcoef(end_n[2], end_n[0])[0, 1]) < 8 / np.sqrt(N)

# Fixed oblique angle. Variance tolerances cover sampling noise of two runs.
mu60 = np.cos(np.radians(60))
end_60, _ = slow_down(directions(np.full(N, mu60)))
mean60 = mu60 * Rp_w
var60 = mu60**2 * sL_w**2 + (1 - mu60**2) * sT_w**2
assert abs(end_60[2].mean() - mean60) < 7 * np.sqrt(var60 / N)
assert abs(end_60[2].var() / var60 - 1) < 0.025

# Cosine-law arrivals.
incident = directions(mu_in)
end_c, crossed = slow_down(incident)
z = end_c[2]
mean_w, var_w = depth_formula(Rp_w, sL_w, sT_w)
assert abs(z.mean() - mean_w) < 7 * np.sqrt(var_w / N)
assert abs(z.var() / var_w - 1) < 0.025

# Outside fraction predicted from normal-incidence stopping points.
g = end_n[0]**2 / (end_n[0]**2 + end_n[2]**2)
outside_pred = np.where(end_n[2] > 0, g / 2, 1 - g / 2).mean()
outside_walk = np.mean(z < 0)
assert abs(outside_pred - outside_walk) < 7 * np.sqrt(outside_pred / N)
kept = z[~crossed]

# Worked example: rough round values for 100 keV protons in GaN.
energy, Rp, sL, sT = 1.0e5, 600.0, 110.0, 130.0
mean_z, var_z = depth_formula(Rp, sL, sT)
q1, q2 = depth_quadrature(Rp, sL, sT)
assert abs(q1 - mean_z) < 1e-8 * Rp
assert abs(q2 - q1**2 - var_z) < 1e-8 * Rp**2
iso_mean, _ = depth_quadrature(Rp, sL, sT, cosine_law=False)
wrong_sd = np.sqrt(Rp**2 / 18 + (sL**2 + 2 * sT**2) / 2)


def outside_at(mu):
    sd = np.sqrt(mu**2 * sL**2 + (1 - mu**2) * sT**2)
    return 2 * mu * norm.cdf(-mu * Rp / sd)


outside_gauss = quad(outside_at, 0, 1)[0]
outside_lead = sT**2 / (2 * Rp**2)
# The estimate omits relative corrections of order (spread / range)^2.
assert abs(outside_lead / outside_gauss - 1) < 0.10

# Range spread: two equally likely ranges, 10 percent either side of Rp.
spread = 0.10 * Rp
low = depth_quadrature(Rp - spread, sL, sT)
high = depth_quadrature(Rp + spread, sL, sT)
mix_mean = (low[0] + high[0]) / 2
mix_var = (low[1] + high[1]) / 2 - mix_mean**2
assert abs(mix_mean - mean_z) < 1e-8 * Rp
assert abs(mix_var - var_z - spread**2 / 2) < 1e-8 * Rp**2

# Planar channelling estimate for c-plane GaN, three a-plane families.
lat_a, lat_c = 0.32, 0.52
cell_volume = np.sqrt(3) / 2 * lat_a**2 * lat_c
pair_density = 2 / cell_volume
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9
bohr = const.physical_constants["Bohr radius"][0] * 1e9
charge_screen = sum(Z * 0.8853 * bohr / Z**(1 / 3) for Z in (31, 7))
psi = np.sqrt(2 * np.pi * coulomb * pair_density * (lat_a / 2)
              * charge_screen / energy)
aligned = []
for angle in np.radians([0, 60, 120]):
    across = incident[0] * np.cos(angle) + incident[1] * np.sin(angle)
    aligned.append(np.abs(across) < np.sin(psi))
one_plane = 2 / np.pi * (psi + np.sin(psi) * np.cos(psi))
for hit in aligned:
    assert abs(hit.mean() - one_plane) < 6 * np.sqrt(one_plane / N)
any_plane = np.logical_or.reduce(aligned).mean()

print("ARRIVALS COUNTED FROM AN ISOTROPIC GAS")
print(f"Number of arrivals used: {N}")
print(f"Mean cosine: {mu_in.mean():.4f}")
print(f"Mean squared cosine: {(mu_in**2).mean():.4f}")
print("RANDOM-WALK TEST")
print(f"Normal incidence, mean depth: {Rp_w:.1f} nm")
print(f"Normal incidence, longitudinal SD: {sL_w:.1f} nm")
print(f"Normal incidence, single-axis lateral SD: {sT_w:.1f} nm")
print(f"60 degrees, mean depth, walk: {end_60[2].mean():.1f} nm")
print(f"60 degrees, mean depth, formula: {mean60:.1f} nm")
print(f"60 degrees, depth SD, walk: {end_60[2].std():.1f} nm")
print(f"60 degrees, depth SD, formula: {np.sqrt(var60):.1f} nm")
print(f"Cosine law, mean depth, walk: {z.mean():.1f} nm")
print(f"Cosine law, mean depth, formula: {mean_w:.1f} nm")
print(f"Cosine law, depth SD, walk: {z.std():.1f} nm")
print(f"Cosine law, depth SD, formula: {np.sqrt(var_w):.1f} nm")
print("WORKED EXAMPLE: PROTONS IN GaN, ROUGH INPUTS")
print(f"Proton energy: {energy / 1000:.0f} keV")
print(f"Projected range Rp: {Rp:.0f} nm")
print(f"Longitudinal SD: {sL:.0f} nm")
print(f"Single-axis lateral SD: {sT:.0f} nm")
print(f"Mean depth: {mean_z:.1f} nm")
print(f"Angular part of variance: {Rp**2 / 18:.0f} nm^2")
print(f"Straggling part of variance: {(sL**2 + sT**2) / 2:.0f} nm^2")
print(f"Total depth variance: {var_z:.0f} nm^2")
print(f"Depth SD: {np.sqrt(var_z):.1f} nm")
print(f"Angular share of variance: {100 * Rp**2 / 18 / var_z:.1f} %")
print(f"Mean if solid angle is weighted uniformly: {iso_mean:.1f} nm")
print(f"SD if radial lateral variance is misused: {wrong_sd:.1f} nm")
print("NEGLECTED EFFECTS")
print(f"Outside fraction, leading estimate: {100 * outside_lead:.2f} %")
print(f"Outside fraction, Gaussian model: {100 * outside_gauss:.2f} %")
print(f"Outside fraction, walk end points: {100 * outside_walk:.2f} %")
print(f"Outside fraction, from normal run: {100 * outside_pred:.2f} %")
print(f"Walks that ever cross the surface: {100 * crossed.mean():.2f} %")
print(f"Mean depth of walks never crossing: {kept.mean():.1f} nm")
print(f"Depth SD of walks never crossing: {kept.std():.1f} nm")
print(f"Range spread assumed (SD): {spread:.0f} nm")
print(f"Example depth SD with range spread: {np.sqrt(mix_var):.1f} nm")
print(f"GaN lattice constant a, rough: {lat_a:.2f} nm")
print(f"GaN lattice constant c, rough: {lat_c:.2f} nm")
print(f"Planar critical angle, a-planes: {np.degrees(psi):.2f} degrees")
print(f"Arrivals aligned with one a-plane: {100 * one_plane:.1f} %")
print(f"Arrivals aligned with any a-plane: {100 * any_plane:.1f} %")
print("ALL CHECKS PASSED")
```

Output:

```
ARRIVALS COUNTED FROM AN ISOTROPIC GAS
Number of arrivals used: 150000
Mean cosine: 0.6669
Mean squared cosine: 0.5004
RANDOM-WALK TEST
Normal incidence, mean depth: 601.6 nm
Normal incidence, longitudinal SD: 106.8 nm
Normal incidence, single-axis lateral SD: 118.4 nm
60 degrees, mean depth, walk: 300.7 nm
60 degrees, mean depth, formula: 300.8 nm
60 degrees, depth SD, walk: 115.1 nm
60 degrees, depth SD, formula: 115.6 nm
Cosine law, mean depth, walk: 400.8 nm
Cosine law, mean depth, formula: 401.1 nm
Cosine law, depth SD, walk: 181.7 nm
Cosine law, depth SD, formula: 181.2 nm
WORKED EXAMPLE: PROTONS IN GaN, ROUGH INPUTS
Proton energy: 100 keV
Projected range Rp: 600 nm
Longitudinal SD: 110 nm
Single-axis lateral SD: 130 nm
Mean depth: 400.0 nm
Angular part of variance: 20000 nm^2
Straggling part of variance: 14500 nm^2
Total depth variance: 34500 nm^2
Depth SD: 185.7 nm
Angular share of variance: 58.0 %
Mean if solid angle is weighted uniformly: 300.0 nm
SD if radial lateral variance is misused: 207.2 nm
NEGLECTED EFFECTS
Outside fraction, leading estimate: 2.35 %
Outside fraction, Gaussian model: 2.26 %
Outside fraction, walk end points: 1.86 %
Outside fraction, from normal run: 1.86 %
Walks that ever cross the surface: 2.20 %
Mean depth of walks never crossing: 410.8 nm
Depth SD of walks never crossing: 170.4 nm
Range spread assumed (SD): 60 nm
Example depth SD with range spread: 190.5 nm
GaN lattice constant a, rough: 0.32 nm
GaN lattice constant c, rough: 0.52 nm
Planar critical angle, a-planes: 1.14 degrees
Arrivals aligned with one a-plane: 2.5 %
Arrivals aligned with any a-plane: 7.4 %
ALL CHECKS PASSED
```
